# Why the majority component often diffuses faster in Cu3Au-type compounds

## Dimensions, symmetry and connectivity

Consider a cubic crystal with cube edge $a$, a small fraction $x_V$ of vacant sites, and a rate $\Gamma$ at which an atom jumps into a given neighbouring vacancy. A diffusivity has the dimension length²/time, and cubic symmetry makes it a single number rather than a tensor. For a dilute vacancy population it must therefore have the form

$$D=C\,a^2x_V\Gamma .$$

The dimensionless factor $C$ depends on the network of sites open to the atom, and on how energies and jump rates differ from site to site. If that network falls into isolated pieces of finite size, no atom can travel far and $C=0$. In a Cu3Au-type compound the two components live on networks of these two opposite kinds.

Write the compound as A₃B, with B on the cube corners and A on the face centres. Atoms move here by exchange with a nearest-neighbour vacancy, over a distance $a/\sqrt2$. The neighbours are as follows.

- An A site has 8 A sites and 4 B sites around it.
- A B site has 12 A sites around it and no B site.

The A sites form one connected network, and every B site is isolated from the others. In a periodic test cell with 192 A sites and 64 B sites, the A sites form 1 connected piece and the B sites form 64.

An A atom can thus cross the crystal without leaving its own sublattice. A B atom cannot make even one jump without landing on a site that belongs to A. This favours the majority component, but it does not prove that A is faster in every such compound. The result also depends on order, composition and jump barriers.

## The fast component

Take first a vacancy confined to the A network, with rate $\Gamma$ to each of its 8 A neighbours. From the site $(a/2,a/2,0)$ the jumps are $(\pm a/2,0,\pm a/2)$ and $(0,\pm a/2,\pm a/2)$. The sums of the squared components over the 8 jumps are

$$\sum d_x^2=4\,\frac{a^2}{4}=a^2,\qquad \sum d_y^2=a^2,\qquad \sum d_z^2=8\,\frac{a^2}{4}=2a^2 .$$

The three kinds of face centre have their long direction along different axes and are visited equally. The average for any one axis is $(1+1+2)a^2/3=4a^2/3$. Each site is an inversion centre of its jump set, so the mean of the next jump is zero whatever came before. Cross terms between different jumps then vanish, and

$$D_V=\frac12\,\Gamma\,\frac{4a^2}{3}=\frac23a^2\Gamma .$$

A marked A atom sees each of its 8 neighbours vacant with probability $x_V$. Its jumps are correlated, however: after a jump the vacancy lies just behind it, which favours a return. With a correlation factor $f$ for this effect,

$$D_A=\frac23\,a^2 f\,x_V\Gamma .$$

To find $f$, let $s$ label the joint state of atom and vacancy, $\pi_s$ its equilibrium probability, $k_{ss'}$ the jump rates and $d_{ss'}$ the atom's displacement along $x$. Adding a bounded function $\chi_s$ to the position does not change its long-time spreading. Choose $\chi$ so that the sum has no mean drift in any state:

$$\sum_{s'}k_{ss'}\left(d_{ss'}+\chi_{s'}-\chi_s\right)=0 .$$

Successive increments are then uncorrelated, and

$$D=\frac12\sum_{s,s'}\pi_s k_{ss'}\left(d_{ss'}+\chi_{s'}-\chi_s\right)^2 .$$

Detailed balance, $\pi_sk_{ss'}=\pi_{s'}k_{s's}$, together with $d_{s's}=-d_{ss'}$, makes the zero-drift condition identical to the condition that this quadratic form be stationary in $\chi$. The form is never negative, so the stationary value is its minimum. Setting $\chi=0$ gives the uncorrelated diffusivity, which is therefore an upper bound.

Solving the zero-drift equation in cells of increasing size gives $f=0.689$ in the large-cell limit. In the smallest cell, 4 cube edges wide, the solution is 0.694, and a direct simulation of the jumps gives 0.692. Back-jumps thus cost the A atoms about 31% of their uncorrelated diffusivity.

## The slow component

Let $n$ be the number of B atoms on A sites per cubic cell. At the composition A₃B there is one B atom per cell, so $n$ is also the fraction of B atoms that are misplaced. Define three mean jump rates of a B atom, each per neighbouring site and with the chance of finding a vacancy included:

- $\Gamma_{AA}$ from an A site to an A site,
- $\Gamma_{AB}$ from an A site to a corner,
- $\Gamma_{BA}$ from a corner to an A site.

In equilibrium as many B atoms leave corners as return to them:

$$12(1-n)\Gamma_{BA}=4n\Gamma_{AB}.$$

The total jump rate of a B atom is then

$$n(8\Gamma_{AA}+4\Gamma_{AB})+12(1-n)\Gamma_{BA}=8n(\Gamma_{AA}+\Gamma_{AB}).$$

Multiplying by the squared jump length $a^2/2$ and dividing by 6 gives the uncorrelated diffusivity

$$D_B^{0}=\frac23a^2n(\Gamma_{AA}+\Gamma_{AB})=\frac23a^2\left[n\Gamma_{AA}+3(1-n)\Gamma_{BA}\right],\qquad D_B\le D_B^0 .$$

The prefactor $n$ in the first form does not by itself make B slow. A B atom that has just left its corner may return very quickly, so $\Gamma_{AB}$ can be large. The second form shows this: its last term is proportional to the rate of leaving corners, which need not be small. What matters is whether such jumps lead anywhere.

Connectivity answers this. Suppose that a B atom in a perfectly ordered region jumps into a vacancy on an A site. Its old corner is now vacant, and the 12 neighbours of that corner are the displaced B atom and 11 A atoms. There are two possible next events: the B atom returns, or an A atom enters the corner. The first undoes the motion. The second puts an A atom on a B site and leaves the B atom on an A site, so it creates disorder.

The energy cost follows from a model in which each unlike nearest-neighbour pair lowers the energy by $w$.

1. The B atom on its corner, next to the vacancy, has 11 unlike neighbours. On the A site it has 8. The jump costs $3w$.
2. An A atom that enters the empty corner has 3 or 4 unlike neighbours before and 1 after. This costs a further $2w$ for 7 of the 11 atoms, and $3w$ for the 4 that touch the displaced B atom.
3. An A atom jumping between A sites in a perfect region has 4 unlike neighbours before and after. This costs nothing.

## How many antisites there are

Exchanging a distant A and B loses the 12 unlike pairs of the B atom and the 4 of the A atom, and creates 8 around the B atom in its new place. The net cost is $E=8w$.

Consider $M$ cells with $K=nM$ such exchanges. The misplaced atoms can be arranged in $\binom{3M}{K}\binom{M}{K}$ ways. If they do not interact, the most probable $K$ makes the logarithm of this number minus $KE/kT$ stationary:

$$\ln\frac{3-n}{n}+\ln\frac{1-n}{n}-\frac{E}{kT}=0 .$$

Hence

$$\frac{n^2}{(3-n)(1-n)}=e^{-E/kT},\qquad n\simeq\sqrt3\,e^{-E/2kT}\quad(n\ll1).$$

## A film at 550 K

Take a single-crystal film in the regime of Cu3Au, annealed for 10 h at 550 K, where $kT=0.0474$ eV. The parameters are rough: $a=0.375$ nm, $w=0.062$ eV, vacancy formation energy 0.90 eV, migration energy 0.75 eV and attempt frequency $10^{13}$ s⁻¹.

The vacancy fraction is $e^{-0.90/0.0474}=5.7\times10^{-9}$, and the jump rate is $10^{13}e^{-0.75/0.0474}=1.34\times10^6$ s⁻¹. For A this gives

$$D_A=\frac23(3.75\times10^{-8}\,\mathrm{cm})^2(0.689)(5.66\times10^{-9})(1.34\times10^6\,\mathrm{s^{-1}})=4.9\times10^{-18}\ \mathrm{cm^2/s}.$$

The exchange energy is $E=8(0.062)=0.496$ eV, so the dilute antisite fraction is $n\simeq\sqrt3\,e^{-0.248/0.0474}=0.009$.

The ratio $D_B/D_A$ was obtained by simulating the interacting alloy with one vacancy in the cell of 256 sites. Each jump had a rate proportional to $e^{-\Delta E/2kT}$, where $\Delta E$ is its energy change. The result is

$$\frac{D_B}{D_A}=0.042\pm0.001,$$

where the uncertainty is one standard error of the sampling and does not include the effect of the small cell. In this cell A is faster by a factor of about 24. The cell effect is much larger than the sampling error: in a cell of 864 sites the ratio is about 0.052, a factor of 19. The numbers below use the 256-site value. With this ratio, $D_B=2.0\times10^{-19}$ cm²/s. The diffusion lengths $\sqrt{2Dt}$ are 5.9 nm for A and 1.2 nm for B. With the ratio 0.052 of the larger cell, $D_B$ would be $2.6\times10^{-19}$ cm²/s and the length for B 1.4 nm, and the energy thresholds derived later from the ratio would fall by about 0.01 eV.

The comparison case keeps the lattice and the composition but sets $w=0$ and places the atoms at random. The ratio is then $0.998\pm0.011$. Abundance alone therefore gives no advantage per atom. This comparison removes the interaction and the order together, so it does not show how much of the difference is due to each.

The simulation also shows how B is held back. Its squared displacement is 0.066 of the value for uncorrelated jumps, so $D_B^0/D_A=0.042/0.066\approx0.63$. The B atoms jump often, but most of the motion is undone.

The energy counts reproduce the second of these numbers and explain part of the first. In perfect surroundings $\Gamma_{BA}\approx x_V\Gamma e^{-3w/2kT}$, with $e^{-3w/2kT}=0.14$. The corner term alone then gives $D_B^0/D_A\approx3(0.14)/0.689=0.61$, close to the simulated 0.63. After such a jump, the return has relative rate $e^{3w/2kT}=7.1$. The 11 A atoms together have $7e^{-w/kT}+4e^{-3w/2kT}=2.5$. The B atom therefore goes straight back with probability $7.1/(7.1+2.5)\approx0.74$. Later returns must account for the rest of the reduction to 0.066; they were not counted separately.

The simulated antisite fraction is 0.021, about twice the dilute value. One contribution is that an exchange between adjacent A and B atoms costs $6w$ instead of $8w$, because the pair itself remains an unlike pair. Another is the high vacancy content of the cell, 1 in 256. The cell holds as many B atoms as corners, so whenever the vacancy sits on a corner there is one more B atom on the A sites than there are A atoms on corners. Larger cells without any vacancy give 0.017 to 0.019, so the excess over the dilute value comes mainly from interactions between misplaced atoms, of which the $6w$ pair is one example, and is not an artefact of the vacancy. The ratio also depends on the size of the cell, so the factor of 24 should be read as "roughly twenty" for this model.

## Consequence for layer growth

Let an A₃B layer grow by diffusion through its grains. Neglect cross terms between the fluxes and correlations between the jumps of different atoms, so that the diffusivities of single marked atoms found above can be used. Let $c_A$ and $c_B$ be the concentrations and $\mu_A$ and $\mu_B$ the chemical potentials. In the frame of the lattice,

$$J_A=-\frac{c_AD_A}{kT}\nabla\mu_A,\qquad J_B=-\frac{c_BD_B}{kT}\nabla\mu_B .$$

At fixed temperature and pressure the Gibbs–Duhem relation gives $c_A\nabla\mu_A=-c_B\nabla\mu_B$. Dividing the fluxes,

$$\frac{J_A}{J_B}=-\frac{D_A}{D_B}.$$

The minus sign means opposite directions. The concentrations cancel, so the 3:1 composition adds no further factor. In this approximation A carries $1/(1+0.042)=96\%$ of the atomic traffic in the example. The approximation understates the lead of A: back-jumps lower the diffusivity of a marked A atom by the factor $f$, but they do not lower the net flux on the A network. With collective correlations and cross terms kept, $|J_B/J_A|$ in this model is about 0.024 in the 256-site cell and about 0.04 in the 864-site cell, against tracer ratios of 0.042 and 0.052. The amount of new compound does depend on the composition. If the layer lies between pure A and pure B, one unit A₃B needs three arriving A atoms at the B side, but only one arriving B atom at the A side. In the same approximation the amounts formed there are as $24/3=8$ to 1, so new compound forms mainly where A arrives. An inert marker placed at the original contact should end up near the A-rich side of the layer.

## When the rule weakens or fails

**Easier jumps for B.** Suppose that the saddle-point energies of B jumps are lowered by up to $\delta$, with site energies unchanged. The B jump rates grow by at most $e^{\delta/kT}$. In the minimum formula for $D$, no term grows by more than this factor and none shrinks. Hence $D_B$ rises by at most $e^{\delta/kT}$, and $D_A$ does not fall. With the simulated ratio, equal diffusivities thus require $\delta$ to be at least about $kT\ln24=0.15$ eV. This is a necessary advantage, not a sufficient one. Faster B jumps also mean faster returns, and A atoms must still jump before a B atom can get far in an ordered region. Equality may therefore not be reached for any $\delta$.

**Excess B.** At 26% B and the same temperature, mass action puts 4.0% of the B atoms on A sites, against 0.9% at exact stoichiometry. These atoms can use the A network. The diffusivity ratio at this composition was not simulated, but the scarcity of B antisites is clearly lost first on the B-rich side.

**Second-neighbour jumps.** Jumps of length $a$ connect all the corners into one network. With 6 such jumps at rate $\Gamma_2$ and a vacancy fraction $x_V'$ on the corners, $D_B=\frac16\,6a^2x_V'\Gamma_2=a^2x_V'\Gamma_2$, without correlations. This equals the simulated $D_B$ when $x_V'\Gamma_2/(x_V\Gamma)=\frac23(0.689)(0.042)=0.019$. For equal attempt frequencies, the route competes if the extra vacancy energy and extra barrier together are below $kT\ln(1/0.019)\approx0.19$ eV.

**Weak order.** The more atoms sit on the wrong sublattice, the less the two networks differ. For a random arrangement with $w=0$ the ratio is one.

## Comparison with real films, and what to do

Cu3Au loses its long-range order at roughly 660 K, so 550 K lies in the ordered range. The vacancy energies are less certain than the structure: a change of 0.1 eV in their sum changes $D_A$ by a factor of about 8. The pair model also leaves out differences between the A–A and B–B bonds, lattice relaxation and element-specific barriers.

A film with grain boundaries or dislocations breaks the assumption of a perfect single crystal. Take a short-circuit activation energy of 0.6 times the lattice value as a rough guide. With the same prefactor, diffusion along defects is then $1.1\times10^6$ times faster than $D_A$. For grains of 50 nm with boundaries 0.5 nm wide, boundaries parallel to the flux occupy a fraction $2(0.5)/50=0.02$ of the cross-section. They would carry about $2\times10^4$ times the lattice transport of A. Even $10^8$ dislocations per cm², with cores of radius 0.5 nm, would carry 0.9 times as much as the lattice. These figures compare parallel paths under the same driving force; they are not corrections to the diffusion lengths above.

In practice this suggests the following.

- Use the rule as a first guess for the grain interior of a well-ordered layer near A₃B; a barrier advantage of B can weaken it. In a fine-grained film at low temperature, do not infer the moving species from it; use a marker experiment.
- To slow a layer whose growth is limited by lattice diffusion, reduce the transport of A through it first. If boundaries dominate, grain size and boundary blocking matter more.
- Check the composition before comparing films, since going from 25% to 26% B raises the fraction of misplaced B atoms about fourfold in the mass-action estimate. Interactions between misplaced atoms make the rise smaller, because they already raise the fraction at 25%: in the interacting pair model it goes from about 0.019 to about 0.051, a factor of 2.6.
- For silicide contacts, count neighbours in the actual structure. CoSi₂ has the fluorite structure and NiSi is orthorhombic, so the counts 8, 4 and 12 do not carry over. The question does: can each component move through its own sites by the jumps that are available?

The numerical output below lists the main values used here.

## Computed results

```
A site: A neighbours 8, B neighbours 4 (count)
B site: A neighbours 12, B neighbours 0 (count)
Test cell: A sites 192, B sites 64 (count)
Connected pieces: A 1, B 64 (count)
B pieces with second-neighbour jumps: 1 (count)
Vacancy D/(a^2 Gamma) from density wave: 0.66666
f, cells of edge 4, 6, 8, 10: 0.6944 0.6906 0.6896 0.6893
f, large-cell limit: 0.6889
f, simulation with edge 4: 0.6921
Temperature: 550 K; anneal: 10 h
Thermal energy kT: 0.04740 eV
Cube edge: 0.375 nm; unlike-pair gain w: 0.062 eV
Vacancy formation: 0.90 eV; migration: 0.75 eV
Attempt frequency: 1.0e+13 1/s
Unlike bonds lost by distant exchange: 8 (count)
Exchange energy: 0.496 eV
Antisite B fraction, mass action: 0.00919
Antisite B fraction, dilute formula: 0.00925
Antisite B fraction, state counting: 0.00918
Antisite B fraction, alloy simulation: 0.02085
Ordered D_B/D_A: 0.04165
Standard error of ordered D_B/D_A: 0.00136
Ordered D_A/D_B: 24
Random-alloy D_B/D_A: 0.998
Standard error of random-alloy ratio: 0.011
B squared displacement / uncorrelated value: 0.0659
Vacancy fraction: 5.664e-09
Jump rate per neighbouring vacancy: 1.341e+06 1/s
D_A: 4.907e-18 cm2/s
D_B: 2.044e-19 cm2/s
Diffusion length sqrt(2Dt), A: 5.94 nm
Diffusion length sqrt(2Dt), B: 1.21 nm
Share of atomic flux carried by A: 96.00 %
Antisite B fraction at 26% B: 0.0404
B barrier advantage that equalizes D: 0.151 eV
Second-neighbour penalty at equal B flux: 0.188 eV
Short-circuit / lattice activation energy: 0.6
Boundary width: 0.5 nm; grain size: 50 nm
Dislocations: 1.0e+08 1/cm2; core radius: 0.5 nm
Short-circuit D / lattice D_A: 1.12e+06
Grain-boundary / lattice A transport: 2.23e+04
Dislocation / lattice A transport: 0.88
```
